# The Oxygen Window for Scavenging Silica Through Hafnia Without Forming Hafnium Metal, part 1

(Sections cited here and not found follow in the second part.)

## The edges of the window

Consider silica at a fixed temperature, able to give up its oxygen to a reservoir and turn into silicon. Both solids have fixed composition, so one energy describes the material: the free energy $G_S$ of forming one unit of $\mathrm{SiO_2}$ from silicon and oxygen. One energy also describes the reservoir, its oxygen chemical potential $\mu$ per atom. Neither solid takes up a variable amount of oxygen, so there is no entropy of mixing, and the temperature acts only through these two free energies. The value of $\mu$ at which silica begins to be reduced can therefore depend on $G_S$ alone, and by dimensions it must be $\mu_S=cG_S$, where $c$ is a pure number. A symmetry fixes $c$. The zero from which the energy of oxygen is measured is arbitrary. If that zero is raised by $a$ per atom, $\mu$ becomes $\mu-a$, and $G_S$, which contains two oxygen atoms, becomes $G_S-2a$. The criterion must hold on both scales:

$$
\mu_S-a=c\,(G_S-2a)=\mu_S-2ca .
$$

Hence $c=1/2$ and $\mu_S=G_S/2$.

The same argument gives $G_H/2$ for hafnia that is reduced to oxygen-free hafnium, where $G_H$ is the formation free energy of $\mathrm{HfO_2}$. Hafnium metal, however, can dissolve oxygen. Suppose that it offers $\nu$ sites per metal atom, each with energy $\epsilon_m$ for an oxygen atom. The thermal energy $kT$ now enters through the entropy of mixing, and $\epsilon_m$ becomes $\epsilon_m-a$ under the change of zero. The combinations $\mu_H-G_H/2$ and $G_H/2-\epsilon_m$ do not change, so the lower edge of the window must have the form

$$
\mu_H=\frac{G_H}{2}+kT\,\Phi\!\left(\frac{G_H/2-\epsilon_m}{kT},\,\nu\right).
$$

The thermodynamics has to supply the function $\Phi$ and say on which side of each edge an oxide survives.

The stack consists of a silicon substrate, a silica interlayer, a hafnia film and a metal gate, in this order. To scavenge the interlayer means to draw its oxygen through the hafnia into the gate, leaving silicon behind. I take the zero of $\mu$ to be half the free energy of an $\mathrm{O_2}$ molecule in the gas at temperature $T$ and pressure $p_0=1$ bar. The formation free energies refer to the same oxygen and to the pure elements silicon and hafnium, so that both are negative for stable oxides. Condensed phases are treated as bulk, and their small pressure dependence is neglected.

An oxygen pressure can be assigned to each value of $\mu$. At constant temperature the chemical potential of a molecule changes with pressure by its volume, which is $kT/p$ in an ideal gas. Integration from $p_0$ to $p$ gives $kT\ln(p/p_0)$ per molecule. An atom carries half of this:

$$
\mu=\frac{kT}{2}\ln\frac{p}{p_0}.
$$

The pressure need not exist as a real gas above the stack. It is a label for the oxygen potential that the gate imposes.

Let part of the stack exchange oxygen with a reservoir at potential $\mu$. If that part has free energy $G$ and contains $N_O$ oxygen atoms, a transfer $dN_O$ into it lowers the free energy of the reservoir by $\mu\,dN_O$. The total change is

$$
dG_{\rm total}=dG-\mu\,dN_O=d(G-\mu N_O),
$$

where the last step uses the constancy of $\mu$. Equilibrium at given $\mu$ is thus the minimum of $G-\mu N_O$, with the numbers of silicon and hafnium atoms held fixed.

For one silicon atom the choice lies between silica, with the value $G_S-2\mu$, and silicon, with the value zero. Silicon has the lower value when $G_S-2\mu>0$, that is, when

$$
\mu<\mu_S=\frac{G_S}{2}.
$$

Both sides are negative, so scavenging requires $\mu$ to be more negative than half the formation free energy. This assumes that the silicon formed joins bulk silicon, as it does when it grows onto the substrate, and that no $\mathrm{SiO}$ gas escapes. The energies of the two faces of the interlayer do not shift the edge while the layer is continuous and its faces do not interact. Removing a slice then leaves the area of both faces unchanged.

For hafnia, the competing phase is a metal containing $x$ oxygen atoms per hafnium atom. Let $g(x)$ be its free energy per hafnium atom, with $g(0)=0$ for pure hafnium. At given $\mu$ the metal chooses the oxygen content that minimizes $g(x)-\mu x$, and the minimum value is

$$
\omega(\mu)=\min_x\,[\,g(x)-\mu x\,].
$$

At the minimum $g'(x)=\mu$. Differentiating $\omega$ with respect to $\mu$ produces one term from the explicit $\mu$ and one from the change of $x$:

$$
\frac{d\omega}{d\mu}=-x+\big[g'(x)-\mu\big]\frac{dx}{d\mu}=-x(\mu).
$$

The bracket vanishes, which leaves the dissolved oxygen content with a minus sign. At very negative $\mu$ the metal contains no oxygen and $\omega$ tends to zero. Integrating upward from there gives

$$
\omega(\mu)=-\int_{-\infty}^{\mu}x(\mu')\,d\mu'.
$$

The integral converges because in the dilute limit $x$ falls as $e^{\mu/kT}$, as the site model below shows. Since $x$ is not negative, $\omega$ is not positive: dissolved oxygen stabilizes the metal.

Now compare the two phases through the difference

$$
D(\mu)=G_H-2\mu-\omega(\mu).
$$

When $D$ is positive the metal has the lower value and hafnia is reduced. When $D$ is negative hafnia is stable against the metal. The derivative is

$$
\frac{dD}{d\mu}=-2+x(\mu),
$$

which is negative as long as the metal holds fewer than two oxygen atoms per hafnium atom. I assume that its sites are limited to $\nu<2$. Then $D$ falls steadily from large positive values at very negative $\mu$ to large negative values at high $\mu$, and it crosses zero once. Setting $D(\mu_H)=0$ and inserting the integral for $\omega$ gives

$$
\mu_H=\frac{G_H}{2}+\frac12\int_{-\infty}^{\mu_H}x(\mu')\,d\mu' .
$$

The lower edge is raised by half the area under the curve of dissolved oxygen against chemical potential. The unknown $\mu_H$ also stands in the upper limit, so this is an equation to be solved, and the crossing argument guarantees one solution. The value $G_H/2$ is recovered when hafnium takes up no oxygen.

A gate at potential $\mu_g$ therefore scavenges silica without converting hafnia to oxygen-bearing hafnium metal if

$$
\mu_H<\mu_g<\mu_S .
$$

The statement concerns a new metal phase. Hafnia inside the window may still contain oxygen vacancies. It is also assumed that no hafnium suboxide intervenes between oxide and metal and that the gate does not dissolve hafnium. Either process would offer the hafnium atoms another state, and where that state is the more stable one hafnia would decompose at a higher $\mu$.

To obtain an explicit edge, let the sites in the metal be independent. If a fraction $\theta$ of $M$ sites is occupied, the number of arrangements is $M!/[(\theta M)!\,((1-\theta)M)!]$. Stirling's formula turns its logarithm into $-M[\theta\ln\theta+(1-\theta)\ln(1-\theta)]$ for large $M$. With $x=\nu\theta$ the free energy per hafnium atom is

$$
g=\nu\left\{\epsilon_m\theta+kT\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right]\right\}.
$$

Minimizing $g-\mu\nu\theta$ with respect to $\theta$ gives

$$
\epsilon_m-\mu+kT\ln\frac{\theta}{1-\theta}=0,
\qquad
\theta=\frac{1}{1+e^{(\epsilon_m-\mu)/kT}} .
$$

For $\mu$ far below $\epsilon_m$ this reduces to $\theta\simeq e^{(\mu-\epsilon_m)/kT}$, the dilute law used above. I now use the first relation to replace $\epsilon_m-\mu$ in $g-\mu\nu\theta$:

$$
\begin{aligned}
\omega&=\nu kT\left[-\theta\ln\frac{\theta}{1-\theta}+\theta\ln\theta+(1-\theta)\ln(1-\theta)\right]\\
&=\nu kT\ln(1-\theta)
=-\nu kT\ln\!\left[1+e^{(\mu-\epsilon_m)/kT}\right].
\end{aligned}
$$

In the second line the terms in $\theta\ln\theta$ cancel and the two terms in $\ln(1-\theta)$ add up to one. The last form follows from $1-\theta=1/[1+e^{(\mu-\epsilon_m)/kT}]$. The lower edge of this model obeys

$$
2\mu_H=G_H+\nu kT\ln\!\left[1+e^{(\mu_H-\epsilon_m)/kT}\right],
$$

which has the form demanded by the opening argument.

Two limits show what the sites do. If $\mu_H$ lies many $kT$ below $\epsilon_m$, the logarithm is close to the small exponential, and the edge stays near $G_H/2$. If $\mu_H$ lies many $kT$ above $\epsilon_m$, the sites are nearly full and $kT$ times the logarithm is close to $\mu_H-\epsilon_m$. Collecting the terms in $\mu_H$ then gives

$$
(2-\nu)\mu_H\simeq G_H-\nu\epsilon_m .
$$

This is the edge for reduction to a compound with $\nu$ oxygen atoms per hafnium atom. Only $2-\nu$ atoms are released per unit of hafnia, which explains the factor on the left.

For a numerical example I take round model parameters at 1000 K, where $kT=0.08617$ eV: $G_S=-7$ eV, $G_H=-10$ eV, $\nu=0.25$ and $\epsilon_m=-5.5$ eV. They are chosen to display the order of the edges and are not data for the real oxides. The upper edge is $\mu_S=-7/2=-3.5$ eV. Oxygen-free hafnium would put the lower edge at $-10/2=-5.0$ eV. This is well above $\epsilon_m$, so the nearly full limit applies:

$$
\mu_H\simeq\frac{-10+0.25\times5.5}{2-0.25}\ \mathrm{eV}=-4.93\ \mathrm{eV}.
$$

Solving the full equation by a bracketing root search gives $-4.9286$ eV, which agrees with this estimate to the digits shown there. The metal then holds 0.2497 oxygen atoms per hafnium atom, and the area under its uptake curve is 0.143 eV. Half of that area is the upward shift of 0.071 eV. The window runs from $-4.93$ to $-3.50$ eV, or from $-0.181$ to $-0.129$ hartree, and is 1.43 eV wide. On the gas scale, $\log_{10}(p/p_0)=2\mu/(kT\ln10)$ equals $-49.7$ at the lower edge and $-35.3$ at the upper one.

Whether a window exists at all can be decided without solving for $\mu_H$. Because $D$ decreases, $\mu_H<\mu_S$ holds when $D(\mu_S)<0$. With $2\mu_S=G_S$ this becomes

$$
G_H-G_S<\omega(\mu_S).
$$

In words, hafnium metal carrying its equilibrium oxygen at $\mu_S$ must be able to take the oxygen from silica. For oxygen-free hafnium the right side is zero and the condition is $G_H<G_S$. Dissolved oxygen makes the right side negative and the demand stricter. In the example $\omega(\mu_S)\simeq-0.25\times(5.5-3.5)=-0.5$ eV, while $G_H-G_S=-3$ eV. The condition holds with 2.5 eV to spare.

Two compounds can narrow the useful range. Where hafnia touches silicon, it can form a silicide by $\mathrm{HfO_2+2Si\to HfSi_2+2O}$. Let $G_{\rm sil}$ be the formation free energy of $\mathrm{HfSi_2}$. The reaction, with its oxygen delivered at $\mu$, changes the free energy by $G_{\rm sil}+2\mu-G_H$. It is favourable below

$$
\mu_{\rm sil}=\frac{G_H-G_{\rm sil}}{2}.
$$

A negative $G_{\rm sil}$ raises this edge above $G_H/2$. With $G_{\rm sil}=-2$ eV it lies at $(-10+2)/2=-4.0$ eV, well above the edge for hafnium metal. On bare silicon it is the edge that matters.

The second compound is hafnium silicate, $\mathrm{HfSiO_4}$. Let its formation from the two oxides change the free energy by $G_{\rm mix}<0$. Its free energy is then $G_S+G_H+G_{\rm mix}$. Reducing its silica part to silicon leaves hafnia and releases two oxygen atoms, with the change

$$
G_H+2\mu-(G_S+G_H+G_{\rm mix})=2\mu-G_S-G_{\rm mix}.
$$

The upper edge for silica bound in silicate is therefore $(G_S+G_{\rm mix})/2$. For $G_{\rm mix}=-0.2$ eV it is $-3.6$ eV. Mixing with hafnia protects the silica and costs the window 0.1 eV at its upper end.

A gate whose oxygen potential lies between $\mu_H$ and $\mu_S$ scavenges silica without turning hafnia into hafnium metal, while silicide and silicate can narrow the useful range. It remains to find how the potential varies through the hafnia, how the gate's oxygen content sets $\mu_g$, and how much silica the gate can remove.

Numerical values quoted here were computed with a short program.
